# Ramp-driven pull-up delay with the alpha-power law

## 1. Result and conventions

A pFET charges a load capacitor $C_L$ from ground towards the supply $V_{DD}$. Its gate voltage falls linearly from $V_{DD}$ to 0 in the time $t_T$. The half-swing delay is

$$t_p=\left(\frac12-\frac{1-v_T}{1+\alpha}\right)t_T+\frac{C_LV_{DD}}{2I_{D0}},\qquad v_T=\frac{V_T}{V_{DD}} .$$

Conventions:

- $V_T>0$ is the magnitude of the pFET threshold, with $0<v_T<1$.
- The source sits at $V_{DD}$. The current $I$ is positive when it flows from the supply into the output.
- The ramp starts at $t=0$, so the source-gate voltage is $V_{SG}=V_{DD}\,t/t_T$ for $0\le t\le t_T$, and $V_{DD}$ afterwards.
- $I_{D0}$ is the saturation current at $V_{SG}=V_{DD}$.
- $t_h$ is the time at which the output reaches $V_{DD}/2$. The input passes $V_{DD}/2$ at $t_T/2$, so $t_p=t_h-t_T/2$.

Premises:

1. The node carries one constant capacitor to ground and one pFET. There is no nFET current and no gate-output capacitance.
2. The current is zero for $V_{SG}\le V_T$. Above threshold, in saturation,
$$I=I_{D0}\left(\frac{V_{SG}-V_T}{V_{DD}-V_T}\right)^{\alpha},\qquad \alpha>0,$$
independent of the source-drain voltage $V_{SD}$.
3. The saturation voltage never exceeds its full-drive value $V_{D0}$, and $V_{D0}\le V_{DD}/2$.
4. The ramp ends no later than the half-swing crossing: $t_T\le t_h$.

Premise 3 keeps the pFET saturated for the whole interval of interest. Up to the crossing $V_{out}\le V_{DD}/2$, hence $V_{SD}=V_{DD}-V_{out}\ge V_{DD}/2\ge V_{D0}$.

## 2. Smallest model: one node, one state variable

The output voltage is the single state variable. Scale it and the time:

$$x=\frac{t}{t_T},\qquad y=\frac{V_{out}}{V_{DD}},\qquad k=\frac{I_{D0}t_T}{C_LV_{DD}} .$$

$k$ is the charge that full current delivers in one ramp time, divided by the full-swing charge. Take $\alpha=3/2$. The capacitor equation $C_L\,dV_{out}/dt=I$ becomes

$$\frac{dy}{dx}=\begin{cases}0,&x\le v_T\\[2pt] k\,z^{3/2},&v_T\le x\le1\\[2pt] k,&x\ge1\end{cases}\qquad z=\frac{x-v_T}{1-v_T},\qquad y(0)=0 .$$

The last line is used up to $y=1/2$.

**During the ramp.** With $dx=(1-v_T)\,dz$,

$$y(x)=k(1-v_T)\int_0^z s^{3/2}\,ds=\frac{2k}{5}(1-v_T)\,z^{5/2}.$$

At the end of the ramp $z=1$, so $y(1)=2k(1-v_T)/5$.

**After the ramp.** The current is constant:

$$y(x)=\frac{2k}{5}(1-v_T)+k(x-1).$$

**Crossing.** Set $y(x_h)=1/2$:

$$x_h=1+\frac1{2k}-\frac25(1-v_T).$$

Subtract the input midpoint $x=1/2$ and multiply by $t_T$. Since $t_T/(2k)=C_LV_{DD}/(2I_{D0})$,

$$t_p=\left[\frac12-\frac25(1-v_T)\right]t_T+\frac{C_LV_{DD}}{2I_{D0}}
=\frac{1+4v_T}{10}\,t_T+\frac{C_LV_{DD}}{2I_{D0}} .$$

For $0<v_T<1$ the ramp coefficient lies between 1/10 and 1/2. At fixed $I_{D0}$, a slower ramp therefore lengthens the delay.

## 3. Numbers

Operating conditions: $V_{DD}=$ 1.0 V, $t_T=$ 20 ps, $\alpha=$ 1.5.

Assumed model parameters: $V_T=$ 0.25 V, $I_{D0}=$ 0.5 mA, $C_L=$ 20 fF, $V_{D0}=$ 0.4 V. The assumed $V_{D0}$ satisfies premise 3.

| Step | Value |
|---|---|
| $v_T$ | 0.250 |
| $k$ | 0.500 |
| Output at the input midpoint, $t=t_T/2$ | 9.62 mV |
| Output at the end of the ramp | 150 mV |
| Crossing time $t_h$ | 34.0 ps |
| Input midpoint $t_T/2$ | 10.0 ps |
| Delay $t_p$ | 24.0 ps |

The output is below half swing when the ramp ends, so premise 4 holds.

The two terms of the delay:

- Ramp term: 4.00 ps, with coefficient 0.200.
- Full-current term: 20.0 ps.

## 4. Comparison with the general statement

For general $\alpha$, the exponent changes one integral:

$$\int_0^1 z^\alpha\,dz=\frac1{1+\alpha}.$$

The charge delivered by the end of the ramp is

$$Q_T=I_{D0}t_T\,\frac{1-v_T}{1+\alpha}.$$

The charge needed at half swing is $C_LV_{DD}/2$. Full current supplies the remainder:

$$t_h=t_T+\frac{C_LV_{DD}/2-Q_T}{I_{D0}} .$$

Subtracting $t_T/2$ gives the formula of section 1. Setting $\alpha=3/2$ turns $1/(1+\alpha)$ into $2/5$ and returns the closed form of section 2. The one-node model thus agrees with the general statement term by term.

**Equivalent switch.** The same $t_h$ follows if full current is switched on abruptly at

$$t_d=t_T-\frac{Q_T}{I_{D0}}=\frac{\alpha+v_T}{1+\alpha}\,t_T .$$

In the model $t_d=$ 14.0 ps. Adding the full-current time $C_LV_{DD}/(2I_{D0})$ gives $t_h$. The ramp term of the delay is $t_d-t_T/2$.

**Role of the exponent.** Hold $I_{D0}$, $v_T$, $C_L$, $V_{DD}$ and $t_T$ fixed, and vary $\alpha$:

| $\alpha$ | Ramp coefficient | $t_p$ (ps) |
|---|---|---|
| 1 | 0.125 | 22.5 |
| 3/2 | 0.200 | 24.0 |
| 2 | 0.250 | 25.0 |

The coefficient rises with $\alpha$, because its derivative is $(1-v_T)/(1+\alpha)^2>0$. A larger exponent lowers the current at partial drive, so less charge arrives during the ramp.

**Role of the threshold.** At fixed $I_{D0}$, $\partial t_p/\partial v_T=t_T/(1+\alpha)$. A higher threshold delays the turn-on and lengthens $t_p$.

## 5. Where the linear formula ends

Premise 4 requires $Q_T\le C_LV_{DD}/2$, which means

$$t_T\le t_c=\frac{1+\alpha}{1-v_T}\,\frac{C_LV_{DD}}{2I_{D0}} .$$

In the model $t_c=$ 66.7 ps. At $t_T=t_c$ the output crosses half swing just as the ramp ends, so $t_p=t_c/2$.

For $t_T>t_c$ the crossing occurs during the ramp. The one-node model still has a closed solution. Set

$$\frac{k(1-v_T)}{1+\alpha}\,z_h^{1+\alpha}=\frac12 .$$

Since $k=I_{D0}t_T/(C_LV_{DD})$, this gives $z_h=(t_c/t_T)^{1/(1+\alpha)}$ and

$$t_p=t_T\left[v_T-\frac12+(1-v_T)\left(\frac{t_c}{t_T}\right)^{1/(1+\alpha)}\right].$$

At $t_T=t_c$ this has the same value as the linear formula. Its slope there is

$$v_T-\frac12+(1-v_T)\frac{\alpha}{1+\alpha}=\frac12-\frac{1-v_T}{1+\alpha},$$

which is the linear coefficient. The two branches join without a kink.

Beyond $t_c$ the linear formula overestimates the delay. Continue the saturation law formally to the end of the ramp. The linear formula extends the full-current line backwards from the end point of this curve. The saturation current before that point is smaller than $I_{D0}$, so the curve lies above the line and reaches half swing earlier. Up to half swing the curve is the output of the model, by premise 3.

The table uses the parameters of section 3 with different ramps:

| $t_T$ (ps) | Output at ramp end (V) | $t_p$, one-node model (ps) | $t_p$, linear formula (ps) |
|---|---|---|---|
| 10 | 0.0750 | 22.0 | 22.0 |
| 20 | 0.150 | 24.0 | 24.0 |
| 40 | 0.300 | 28.0 | 28.0 |
| 100 | above 0.5 | 38.8 | 40.0 |

In the last row the output has passed half swing before the ramp ends, and the two delays differ.

## 6. Supply dependence

So far $I_{D0}$ was a fixed number. Now vary $V_{DD}$ at fixed $V_T$, $C_L$ and $t_T$, with

$$I_{D0}=B\,(V_{DD}-V_T)^\alpha,\qquad B\ \text{constant}.$$

Write $\tau=C_LV_{DD}/(2I_{D0})$. Then

$$\frac{d\ln\tau}{d\ln V_{DD}}=1-\frac{\alpha}{1-v_T}.$$

The ramp coefficient changes too, since $dv_T/d\ln V_{DD}=-v_T$. Together,

$$\frac{dt_p}{d\ln V_{DD}}=-\frac{v_T}{1+\alpha}\,t_T+\left(1-\frac{\alpha}{1-v_T}\right)\tau .$$

For $\alpha=3/2$ both terms are negative, because $\alpha>1>1-v_T$. To first order, a supply increase of 1 percent changes the model delay by −0.220 ps.

## 7. Problems

**Problem 1.** A pull-up node with $\alpha=3/2$ obeys premises 1 to 3. Its delays are 19.8 ps for a ramp of 10 ps, and 23.4 ps for a ramp of 30 ps. These are made-up readings. Find $\tau$ and $v_T$.

*Solution.* Premise 4 can be checked from the readings: $t_h\ge t_T$ is the same as $t_p\ge t_T/2$. Both readings pass. The line through them has slope $S=$ 0.180 and intercept $\tau=$ 18.0 ps. Solving the ramp coefficient for the threshold,

$$v_T=1-(1+\alpha)\left(\frac12-S\right),$$

gives $v_T=$ 0.200.

**Problem 2.** For which $\alpha$ does the linear formula give a delay independent of the ramp time, at fixed $I_{D0}$?

*Solution.* Write the coefficient over one denominator:

$$\frac12-\frac{1-v_T}{1+\alpha}=\frac{\alpha-1+2v_T}{2(1+\alpha)} .$$

It vanishes at $\alpha=1-2v_T$, which is positive for $v_T<1/2$. With the threshold of section 3 this is $\alpha=$ 0.500. The late turn-on and the charge delivered during the ramp then balance about the input midpoint. For $\alpha=3/2$ no threshold in $0<v_T<1$ gives this balance.